**Dose conservation and sign in dopant diffusion schemes**

The program studies the zero-flux finite-volume theta scheme for diffusion, with $r=D\tau/h^2$ for diffusivity $D$, time step $\tau$ and cell width $h$, and implicit weight $\theta$. It builds update matrices explicitly and asserts that their columns sum to 1, while negative entries appear just above $r=(2-\theta)/[4(1-\theta)^2]$ and not just below it. For a free Gaussian of width $\sigma$, it asserts that the threshold step found on a 2.5 nm mesh agrees within 1 % with the fine-mesh formula, $D\tau=5.34\,\sigma^2$. It also asserts that the variance grows by $2D\tau$ even when the centre is negative. For a selenium implant with rough parameters, one 60 s Crank–Nicolson step conserves dose to rounding but puts −9.2 % of it in negative cells. After 600 s the same scheme has no negative cell, yet it has a spurious peak of $4.10\times10^{15}$ cm⁻³ at the implant depth, whereas the exact profile has its maximum, $2.25\times10^{15}$ cm⁻³, at the surface. Clipping raises the dose by 9.2 %, and backward Euler stays non-negative with a 3.1 % integrated error. The last lines of the output size surface loss, the built-in field, temperature sensitivity, solubility and a tenfold diffusivity.

## Numerical verification

```python
"""Dose conservation does not guarantee non-negative dopant concentrations.

Result under test: the zero-flux finite-volume theta scheme for C_t = D C_xx
conserves dose at every step size, but keeps all non-negative profiles
non-negative only if r = D*dt/dx^2 <= (2-theta)/(4*(1-theta)^2).
For a resolved free Gaussian of width sigma, the first Crank-Nicolson step
is negative at the centre when sqrt(pi)*s*erfcx(s) < 1/2, s = sigma/sqrt(D*dt).

Symbols: C concentration (cm^-3), D diffusivity, dt time step, dx cell width,
theta implicit weight (1/2 Crank-Nicolson, 1 backward Euler), Q dose (cm^-2).
Lengths are in nm and times in s unless a name says otherwise.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as q_electron
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfcx, ndtr

NM_TO_CM = 1e-7


def theta_step(c, r, theta):
    """One conservative step with zero flux at both ends."""
    jump = np.diff(c, axis=0)
    second_difference = np.zeros_like(c)
    second_difference[:-1] += jump
    second_difference[1:] -= jump
    rhs = c + (1 - theta) * r * second_difference
    if theta == 0:
        return rhs
    bands = np.zeros((3, len(c)))
    bands[0, 1:] = bands[2, :-1] = -theta * r
    bands[1] = 1 + 2 * theta * r
    bands[1, 0] = bands[1, -1] = 1 + theta * r
    return solve_banded((1, 1), bands, rhs)


def gaussian_cells(edges, centre, width, dose):
    """Cell averages (cm^-3) of a Gaussian layer, accurate in both tails."""
    a = (edges[:-1] - centre) / width
    b = (edges[1:] - centre) / width
    share = np.where(a + b > 0, ndtr(-a) - ndtr(-b), ndtr(b) - ndtr(a))
    return dose * share / (np.diff(edges) * NM_TO_CM)


# Rough typical inputs: selenium implant in silicon, capped surface
temperature = 1173.15          # K
D_cm2 = 1e-12                  # cm^2/s, low side of common fits
dose = 1e11                    # cm^-2
depth, sigma = 70.0, 20.0      # nm
dx, length = 4.0, 3000.0       # nm
dt, anneal = 60.0, 600.0       # s
background = 1e14              # cm^-3, n-type wafer
D = D_cm2 / NM_TO_CM**2        # nm^2/s
r_example = D * dt / dx**2

# --- Sharp non-negativity bound, from explicitly built update matrices ---
bounds = {}
for theta in (0.0, 0.25, 0.5, 0.75, 0.9):
    bound = (2 - theta) / (4 * (1 - theta)**2)
    bounds[theta] = bound
    below = theta_step(np.eye(101), 0.99 * bound, theta)
    above = theta_step(np.eye(101), 1.01 * bound, theta)
    assert below.min() > -1e-14 and above.min() < -1e-4
    off_diagonal = above[~np.eye(101, dtype=bool)]
    assert off_diagonal.min() > -1e-14
    assert np.allclose(above.sum(axis=0), 1, atol=1e-12)
for cells in range(2, 13):     # the bound also suffices on short grids
    assert theta_step(np.eye(cells), 1.5, 0.5).min() > -1e-14
for r in (0.3, 1.5, 20.0):     # central entry of the inverse matrix
    centre_entry = theta_step(np.eye(201), r, 1.0)[100, 100]
    assert abs(centre_entry * np.sqrt(1 + 4 * r) - 1) < 1e-9

# --- The example's large-step matrices: conserved, stable, sign differs ---
edges = np.arange(0, length + dx / 2, dx)
x = (edges[:-1] + edges[1:]) / 2
cn_matrix = theta_step(np.eye(len(x)), r_example, 0.5)
be_matrix = theta_step(np.eye(len(x)), r_example, 1.0)
assert np.allclose(cn_matrix.sum(axis=0), 1, atol=1e-10)
assert np.allclose(be_matrix.sum(axis=0), 1, atol=1e-10)
cn_eigenvalues = np.linalg.eigvalsh((cn_matrix + cn_matrix.T) / 2)
assert np.allclose(cn_matrix, cn_matrix.T, atol=1e-10)
assert np.abs(cn_eigenvalues).max() < 1 + 1e-9
assert cn_matrix.min() < -0.5 and be_matrix.min() >= 0

# --- Free Gaussian layer: threshold step on successively finer meshes ---
s_star = brentq(lambda s: np.sqrt(np.pi) * s * erfcx(s) - 0.5, 0.05, 2)
dt_free = sigma**2 / (D * s_star**2)


def free_layer(width_cell):
    half = int(round(1500 / width_cell))
    free_edges = (np.arange(-half, half + 2) - 0.5) * width_cell
    return free_edges, gaussian_cells(free_edges, 0.0, sigma, dose), half


mesh_rows = []
for h in (10.0, 5.0, 2.5):
    _, c_free, mid = free_layer(h)
    threshold = brentq(
        lambda t: theta_step(c_free, D * t / h**2, 0.5)[mid] / c_free[mid],
        5, 100)
    mesh_rows.append((h, threshold, 1.5 * h**2 / D))
assert abs(mesh_rows[-1][1] / dt_free - 1) < 0.01   # O(dx^2) mesh error

free_edges, c_free, mid = free_layer(2.5)
free_x = (free_edges[:-1] + free_edges[1:]) / 2
c_free_1 = theta_step(c_free, D * dt / 2.5**2, 0.5)
lam = np.sqrt(D * dt / 2)
s = sigma / np.sqrt(D * dt)
free_peak = dose / NM_TO_CM * (erfcx(s) / lam
                               - 1 / (np.sqrt(2 * np.pi) * sigma))
assert abs(c_free_1[mid] / free_peak - 1) < 0.02    # O(dx^2) mesh error
assert np.argmin(c_free_1) == mid
variance_gain = np.sum(free_x**2 * (c_free_1 - c_free)) / np.sum(c_free)
assert abs(variance_gain / (2 * D * dt) - 1) < 1e-6

# --- Implant below a reflecting surface ---


def exact_profile(time):
    width = np.sqrt(sigma**2 + 2 * D * time)
    return (gaussian_cells(edges, depth, width, dose)
            + gaussian_cells(edges, -depth, width, dose))


def total(c):
    return np.sum(c) * dx * NM_TO_CM


start = exact_profile(0.0)
peak_start = start.max()
cn_1 = theta_step(start, r_example, 0.5)
be_1 = theta_step(start, r_example, 1.0)
exact_1 = exact_profile(dt)
i_peak = int(np.argmin(np.abs(x - depth)))
image_term = np.exp(-2 * depth / lam + sigma**2 / (2 * lam**2)) / lam
peak_formula = free_peak + dose / NM_TO_CM * image_term
assert abs(cn_1[i_peak] / peak_formula - 1) < 0.03  # O(dx^2) mesh error
assert abs(total(cn_1) / dose - 1) < 1e-10
negative_dose = total(np.maximum(-cn_1, 0))
negative_x = x[cn_1 < -1e-9 * peak_start]
false_junctions = np.count_nonzero(np.diff(np.sign(cn_1 + background)))
assert negative_dose > 0 and false_junctions == 2
clipped_gain = total(np.maximum(cn_1, 0)) - total(start)
assert abs(clipped_gain / negative_dose - 1) < 1e-8

near_peak = np.abs(x - depth) < 2 * sigma
dt_surface = brentq(
    lambda t: np.min(theta_step(start, D * t / dx**2, 0.5)[near_peak]
                     / start[near_peak]), 10, 60)
assert dt_surface > dt_free


def run(step, theta, clip=False):
    c = start.copy()
    negative_steps = []
    for n in range(1, int(round(anneal / step)) + 1):
        c = theta_step(c, D * step / dx**2, theta)
        if c.min() < -1e-9 * peak_start:
            negative_steps.append(n)
        if clip:
            c = np.maximum(c, 0)
    return c, negative_steps


exact_end = exact_profile(anneal)
dt_safe = 1.5 * dx**2 / D
runs = {
    "CN 60 s": run(dt, 0.5),
    "CN 10 s": run(10.0, 0.5),
    "CN guaranteed step": run(dt_safe, 0.5),
    "CN 60 s clipped": run(dt, 0.5, clip=True),
    "backward Euler 60 s": run(dt, 1.0),
}
errors = {name: total(np.abs(result[0] - exact_end)) / dose
          for name, result in runs.items()}
for name, (c_end, _) in runs.items():
    if "clipped" in name:
        assert total(c_end) > dose * (1 + 1e-6)
    else:
        assert abs(total(c_end) / dose - 1) < 1e-9
assert 1 in runs["CN 60 s"][1]
assert not runs["CN guaranteed step"][1]
assert not runs["backward Euler 60 s"][1]
assert errors["CN guaranteed step"] < errors["backward Euler 60 s"]

# --- Sizes of neglected effects ---
sigma_end = np.sqrt(sigma**2 + 2 * D * anneal)
retained = erf(depth / (np.sqrt(2) * sigma_end))
sink_r = D * 1.0 / dx**2       # independent run: surface held at C = 0
sink_bands = np.zeros((3, len(x)))
sink_bands[0, 1:] = sink_bands[2, :-1] = -sink_r
sink_bands[1] = 1 + 2 * sink_r
sink_bands[1, 0] = 1 + 3 * sink_r
sink_bands[1, -1] = 1 + sink_r
c_sink = start.copy()
for _ in range(int(anneal)):
    c_sink = solve_banded((1, 1), sink_bands, c_sink)
assert abs(total(c_sink) / dose / retained - 1) < 0.01  # time-step error

n_intrinsic = 4e18             # cm^-3, rough value at the anneal temperature
charge = 2                     # selenium taken as fully ionized double donor
field_factor = 1 + charge**2 * peak_start / np.sqrt(
    (charge * peak_start)**2 + 4 * n_intrinsic**2)


def log_electron_ratio(c):
    return np.log(brentq(lambda u: u - 1 / u - charge * c / n_intrinsic,
                         0.5, 5, xtol=1e-14))


dc = 0.1 * peak_start
slope = (log_electron_ratio(peak_start + dc)
         - log_electron_ratio(peak_start - dc)) / (2 * dc)
assert abs((1 + charge * peak_start * slope - 1) / (field_factor - 1) - 1) < 1e-3

activation_eV = 2.6            # rough
kT_eV = k_boltzmann * temperature / q_electron
D_ratio_10K = np.exp(activation_eV / kT_eV
                     * (1 - temperature / (temperature + 10)))
solubility_low = 1e16          # cm^-3, low end of a rough range
ratio_solubility = peak_start / solubility_low
time_below = brentq(lambda t: exact_profile(t).max() - solubility_low, 0, 100)

# --- Report ---
print(f"temperature {temperature:.2f} K, kT {kT_eV:.4f} eV")
print(f"D {D_cm2:.1e} cm2/s = {D:.1f} nm2/s; dose {dose:.1e} cm-2")
print(f"implant depth {depth:.0f} nm, straggle {sigma:.0f} nm")
print(f"cell {dx:.0f} nm, domain {length:.0f} nm, cells {len(x)}")
print(f"step {dt:.0f} s, anneal {anneal:.0f} s, r = {r_example:.1f}")
for theta, bound in bounds.items():
    print(f"largest r for non-negative matrix, theta {theta:.2f}: {bound:.4f}")
print(f"CN matrix: smallest entry {cn_matrix.min():.4f}")
print(f"CN eigenvalues: {cn_eigenvalues[0]:.5f} to {cn_eigenvalues[-1]:.5f}")
print(f"free Gaussian: s* = {s_star:.4f}, D dt/sigma^2 = {1/s_star**2:.3f}")
print(f"free Gaussian: threshold step, formula {dt_free:.2f} s")
for h, threshold, safe in mesh_rows:
    print(f"cell {h:.1f} nm: threshold {threshold:.2f} s, "
          f"guaranteed step {safe:.4f} s")
print(f"free layer, 60 s step: lambda {lam:.2f} nm, s {s:.4f}")
print(f"free layer centre after step: formula {free_peak:.3e} cm-3, "
      f"grid {c_free_1[mid]:.3e} cm-3")
print(f"free layer variance gain {variance_gain:.2f} nm2, "
      f"2 D dt {2*D*dt:.2f} nm2")
print(f"with surface: threshold step {dt_surface:.2f} s")
print(f"initial peak {peak_start:.3e} cm-3")
print(f"CN at implant depth, step 1: formula {peak_formula:.3e} cm-3, "
      f"grid {cn_1[i_peak]:.3e} cm-3")
print("after 60 s, cm-3: depth nm | start | CN | backward Euler | exact")
for i in (7, 12, 17, 22, 32, 52):
    print(f"  {x[i]:.0f} | {start[i]:.3e} | {cn_1[i]:.3e} | "
          f"{be_1[i]:.3e} | {exact_1[i]:.3e}")
print(f"CN step 1 dose/initial dose - 1: {total(cn_1)/total(start)-1:.1e}")
print(f"CN step 1 negative dose {negative_dose:.3e} cm-2 "
      f"({100*negative_dose/dose:.2f} % of dose)")
print(f"negative cell centres: {negative_x[0]:.0f} to {negative_x[-1]:.0f} nm")
print(f"false junctions on {background:.0e} cm-3 n-type: {false_junctions}")
print(f"guaranteed CN step on example mesh {dt_safe:.3f} s, "
      f"{round(anneal/dt_safe)} steps")
print("after 600 s: final dose/Q | L1 error/Q | peak cm-3 | negative steps")
for name, (c_end, negative_steps) in runs.items():
    print(f"  {name}: {total(c_end)/dose:.6f} | {errors[name]:.2e} | "
          f"{c_end.max():.3e} | {negative_steps if negative_steps else 'none'}")
print(f"exact peak after 600 s {exact_end.max():.3e} cm-3")
print(f"uncapped perfect-sink surface: dose retained {100*retained:.1f} %")
print(f"field factor at initial peak, upper estimate {field_factor:.4f} "
      f"(rough n_i {n_intrinsic:.0e} cm-3)")
print(f"D change for +10 K: {100*(D_ratio_10K-1):.1f} % "
      f"(rough energy {activation_eV} eV)")
print(f"initial peak / low solubility {solubility_low:.0e} cm-3: "
      f"{ratio_solubility:.2f}; below it after {time_below:.1f} s")
print(f"free threshold step if D is 10 times larger: "
      f"{sigma**2/(10*D*s_star**2):.2f} s")
print("checks complete")
```

It prints:

```
temperature 1173.15 K, kT 0.1011 eV
D 1.0e-12 cm2/s = 100.0 nm2/s; dose 1.0e+11 cm-2
implant depth 70 nm, straggle 20 nm
cell 4 nm, domain 3000 nm, cells 750
step 60 s, anneal 600 s, r = 375.0
largest r for non-negative matrix, theta 0.00: 0.5000
largest r for non-negative matrix, theta 0.25: 0.7778
largest r for non-negative matrix, theta 0.50: 1.5000
largest r for non-negative matrix, theta 0.75: 5.0000
largest r for non-negative matrix, theta 0.90: 27.5000
CN matrix: smallest entry -0.9270
CN eigenvalues: -0.99734 to 1.00000
free Gaussian: s* = 0.4328, D dt/sigma^2 = 5.340
free Gaussian: threshold step, formula 21.36 s
cell 10.0 nm: threshold 22.18 s, guaranteed step 1.5000 s
cell 5.0 nm: threshold 21.56 s, guaranteed step 0.3750 s
cell 2.5 nm: threshold 21.41 s, guaranteed step 0.0937 s
free layer, 60 s step: lambda 54.77 nm, s 0.2582
free layer centre after step: formula -5.993e+15 cm-3, grid -5.979e+15 cm-3
free layer variance gain 12000.00 nm2, 2 D dt 12000.00 nm2
with surface: threshold step 23.62 s
initial peak 1.991e+16 cm-3
CN at implant depth, step 1: formula -4.478e+15 cm-3, grid -4.442e+15 cm-3
after 60 s, cm-3: depth nm | start | CN | backward Euler | exact
  30 | 2.713e+15 | 9.716e+15 | 5.788e+15 | 5.752e+15
  50 | 1.210e+16 | 2.492e+15 | 6.292e+15 | 5.530e+15
  70 | 1.991e+16 | -4.442e+15 | 6.410e+15 | 5.208e+15
  90 | 1.210e+16 | 1.361e+15 | 5.720e+15 | 4.801e+15
  130 | 2.246e+14 | 6.802e+15 | 3.579e+15 | 3.813e+15
  210 | 4.941e+05 | 1.632e+15 | 1.275e+15 | 1.777e+15
CN step 1 dose/initial dose - 1: 6.7e-16
CN step 1 negative dose 9.159e+09 cm-2 (9.16 % of dose)
negative cell centres: 58 to 86 nm
false junctions on 1e+14 cm-3 n-type: 2
guaranteed CN step on example mesh 0.240 s, 2500 steps
after 600 s: final dose/Q | L1 error/Q | peak cm-3 | negative steps
  CN 60 s: 1.000000 | 1.24e-01 | 4.099e+15 | [1, 3, 5, 7]
  CN 10 s: 1.000000 | 2.45e-05 | 2.253e+15 | none
  CN guaranteed step: 1.000000 | 1.42e-05 | 2.253e+15 | none
  CN 60 s clipped: 1.091585 | 1.56e-01 | 3.995e+15 | [1]
  backward Euler 60 s: 1.000000 | 3.12e-02 | 2.333e+15 | none
exact peak after 600 s 2.253e+15 cm-3
uncapped perfect-sink surface: dose retained 16.0 %
field factor at initial peak, upper estimate 1.0100 (rough n_i 4e+18 cm-3)
D change for +10 K: 24.3 % (rough energy 2.6 eV)
initial peak / low solubility 1e+16 cm-3: 1.99; below it after 6.0 s
free threshold step if D is 10 times larger: 2.14 s
checks complete
```
